# Orbital Weights of a Silicon Dangling Bond from Hyperfine Couplings: a numerical check

```python
"""Silicon dangling bond: orbital weights from silicon-29 hyperfine couplings.

Result under test: for an orbital eta*(alpha*3s + beta*3p) on the central atom,
    w_s = eta^2 alpha^2 = A_iso / A_s,    w_p = eta^2 beta^2 = b / B_p,
    localization eta^2 = w_s + w_p,
    A_s = (8 pi/3) K |psi_3s(0)|^2,       B_p = (2/5) K <r^-3>_3p.
A_iso: isotropic coupling; b: axial coupling, with principal values
A_par = A_iso + 2b and A_perp = A_iso - b of the tensor A in S.A.I.
K = (mu0/4pi) g_e mu_B g_n mu_N. Energies in micro-eV, lengths in bohr.
Atomic references are computed here for the free silicon atom.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, dft

# ---------------------------------------------------------------- constants
Z = 14
g_n = -1.11                       # silicon-29 nuclear g factor, three digits
g_e = abs(const.value('electron g factor'))
mu_B = const.value('Bohr magneton')
mu_N = const.value('nuclear magneton')
a0 = const.value('Bohr radius')
alpha_fs = const.fine_structure
micro_eV = 1e-6 * const.e
K = const.mu_0 / (4 * np.pi) * g_e * mu_B * g_n * mu_N / a0**3 / micro_eV
K_atomic = alpha_fs**2 * g_e * g_n * const.m_e / (4 * const.m_p)
K_from_atomic = K_atomic * const.value('Hartree energy') / micro_eV
assert abs(K / K_from_atomic - 1) < 1e-7

# ------------------- contact factor: field of a current loop inside a ball
# The volume integral of B equals the surface integral of n x A.
loop_radius, ball_radius = 0.4, 1.0           # mu0 = current = 1
x_gl, w_gl = np.polynomial.legendre.leggauss(50)
theta = 0.5 * np.pi * (x_gl + 1)
phi = 2 * np.pi * np.arange(240) / 240
distance = np.sqrt(ball_radius**2 + loop_radius**2 - 2 * ball_radius
                   * loop_radius * np.sin(theta)[:, None] * np.cos(phi))
A_phi = loop_radius / (4 * np.pi) * 2 * np.pi * np.mean(
    np.cos(phi) / distance, axis=1)
field_integral = 2 * np.pi * ball_radius**2 * np.sum(
    0.5 * np.pi * w_gl * A_phi * np.sin(theta)**2)
contact_factor = field_integral / (np.pi * loop_radius**2)
assert abs(contact_factor - 2 / 3) < 1e-8

# --------------------------------------------------------- atomic orbitals
basis = [[0, [0.03 * 2.3**k, 1.0]] for k in range(26)]
basis += [[1, [0.03 * 2.3**k, 1.0]] for k in range(16)]


def silicon(spin):
    return gto.M(atom='Si 0 0 0', basis={'Si': basis}, spin=spin, verbose=0)


atom = silicon(2)
log_r = np.linspace(np.log(1e-6), np.log(60.0), 1200)
d_log = log_r[1] - log_r[0]
r = np.exp(log_r)
ao_nucleus = atom.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]
ao_axes = [atom.eval_gto('GTOval_sph', r[:, None] * np.eye(3)[i])
           for i in range(3)]


def s_function(c):
    """Values of an s orbital on the radial grid."""
    return ao_axes[0] @ c


def p_function(c):
    """f(r) of a p orbital written as f(r) * (unit vector m . r/|r|)."""
    v = np.array([ao @ c for ao in ao_axes]).T
    m = v[np.argmax(np.sum(v**2, axis=1))]
    return v @ (m / np.linalg.norm(m))


def inverse_cube(f_p):
    return 4 * np.pi / 3 * np.sum(f_p**2) * d_log


# Basis test on the hydrogen-like ion with the same nuclear charge
overlap = atom.intor('int1e_ovlp')
kinetic = atom.intor('int1e_kin')
h_core = kinetic + atom.intor('int1e_nuc')
s_index = np.where(np.abs(ao_nucleus) > 1e-10)[0]
p_index = np.where(np.abs(ao_nucleus) <= 1e-10)[0]
assert len(s_index) == 26 and len(p_index) == 48


def lowest_state(index):
    block = np.ix_(index, index)
    c = np.zeros(len(ao_nucleus))
    c[index] = eigh(h_core[block], overlap[block])[1][:, 0]
    return c


ion_contact = (ao_nucleus @ lowest_state(s_index))**2 / (Z**3 / np.pi)
ion_cube = inverse_cube(p_function(lowest_state(p_index))) / (Z**3 / 24)
# 0.5 %: finite Gaussian basis cannot form the cusp at the nucleus
assert abs(ion_contact - 1) < 5e-3 and abs(ion_cube - 1) < 5e-3


def run_atom(mf, start=None):
    mf.conv_tol = 1e-10
    mf.max_cycle = 150
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def valence_pair(mf):
    """Coefficients of the highest occupied s and p orbitals."""
    occupied = np.where(np.asarray(mf.mo_occ) > 0)[0]
    energy = np.asarray(mf.mo_energy)
    is_s = np.abs(ao_nucleus @ mf.mo_coeff) > 1e-2
    s = max((i for i in occupied if is_s[i]), key=lambda i: energy[i])
    p = max((i for i in occupied if not is_s[i]), key=lambda i: energy[i])
    return mf.mo_coeff[:, s], mf.mo_coeff[:, p]


def reference(mf):
    c_s, c_p = valence_pair(mf)
    f_s, f_p = s_function(c_s), p_function(c_p)
    assert abs(4 * np.pi * np.sum(f_s**2 * r**3) * d_log - 1) < 1e-5
    assert abs(4 * np.pi / 3 * np.sum(f_p**2 * r**3) * d_log - 1) < 1e-5
    density0, cube = (ao_nucleus @ c_s)**2, inverse_cube(f_p)
    A_s = 8 * np.pi / 3 * K * density0
    B_p = 2 / 5 * K * cube
    return dict(density0=density0, cube=cube, A_s=A_s, B_p=B_p,
                f_s=f_s, f_p=f_p)


ground = run_atom(scf.ROHF(atom))
dm_ground = np.asarray(ground.make_rdm1())
kinetic_energy = np.einsum('xij,ji->', dm_ground, kinetic)
virial = -ground.e_tot / kinetic_energy
assert abs(virial - 1) < 1e-4
ref = reference(ground)
ref_hf5 = reference(run_atom(scf.ROHF(silicon(4))))
lda = dft.ROKS(silicon(4))
lda.xc = 'lda,vwn'
ref_lda5 = reference(run_atom(lda))


def weights(A_iso, b, atomic):
    w_s, w_p = A_iso / atomic['A_s'], b / atomic['B_p']
    return w_s, w_p, w_s + w_p


# ------------- forward test: full tensor of a tilted hybrid by quadrature
x8, w8 = np.polynomial.legendre.leggauss(8)
phi12 = 2 * np.pi * np.arange(12) / 12
cos_t, ph = [q.ravel() for q in np.meshgrid(x8, phi12, indexing='ij')]
sin_t = np.sqrt(1 - cos_t**2)
u = np.array([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t]).T
w_ang = np.repeat(w8, 12) * 2 * np.pi / 12
axis = np.array([1.0, 2.0, -2.0]) / 3
true_s, true_p = 0.17, 0.46
rho = (np.sqrt(true_s) * ref['f_s'][:, None]
       + np.sqrt(true_p) * ref['f_p'][:, None] * (u @ axis))**2
radial = np.sum(rho, axis=0) * d_log
dipolar = K * (3 * np.einsum('a,ai,aj->ij', w_ang * radial, u, u)
               - np.eye(3) * np.sum(w_ang * radial))
contact = 4 * np.pi * contact_factor * K * (rho[0] @ w_ang) / (4 * np.pi)
values, vectors = np.linalg.eigh(dipolar + contact * np.eye(3))
iso = np.mean(values)
unique = np.argmax(np.abs(values - iso))
back_s, back_p, _ = weights(iso, (values[unique] - iso) / 2, ref)
assert abs(abs(vectors[:, unique] @ axis) - 1) < 1e-8
assert abs(back_s - true_s) < 1e-4 and abs(back_p - true_p) < 1e-4

# --------------------------------------------------------- worked example
A_iso, b = -0.80, -0.23                       # given couplings, micro-eV
A_par, A_perp = A_iso + 2 * b, A_iso - b
w_s, w_p, local = weights(A_iso, b, ref)
assert w_s > 0 and w_p > 0 and local < 1
to_mT = micro_eV / (g_e * mu_B) * 1e3

# Line splittings from the electron-nuclear spin Hamiltonian
field = 0.34                                  # tesla
half = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]])
S = [np.kron(m, np.eye(2)) for m in half]
I = [np.kron(np.eye(2), m) for m in half]
hyperfine = sum(a * S[i] @ I[i] for i, a in enumerate([A_perp, A_perp, A_par]))


def line_splitting(i):
    zeeman = field / micro_eV * (g_e * mu_B * S[i] - g_n * mu_N * I[i])
    e = np.linalg.eigvalsh(zeeman + hyperfine)
    return (e[3] - e[2]) + (e[1] - e[0])


split_par, split_perp = line_splitting(2), line_splitting(0)
assert abs(split_par / abs(A_par) - 1) < 1e-3
assert abs(split_perp / abs(A_perp) - 1) < 1e-3

# ------------------------------------------------------ neglected effects
# Core polarization: spin density at the nucleus caused by the 3p spins.
# UHF estimate: electron correlation is left out and can reduce it strongly.
polarized = run_atom(scf.UHF(atom), dm_ground)


def spin_at_nucleus(dm):
    return ao_nucleus @ (dm[0] - dm[1]) @ ao_nucleus


assert abs(spin_at_nucleus(dm_ground)) < 1e-6
core_per_p = spin_at_nucleus(np.asarray(polarized.make_rdm1())) / 2
core_coupling = 8 * np.pi / 3 * K * core_per_p * w_p
w_s_core = (A_iso - core_coupling) / ref['A_s']

# Relativistic enhancement of the contact term, hydrogen-like 1s ion
gam = mp.sqrt(1 - (Z * alpha_fs)**2)
norm = 2 * mp.quad(lambda x: x**(2 * gam) * mp.exp(-2 * Z * x),
                   [0, 0.05, 0.3, 2, mp.inf])
moment = mp.quad(lambda x: x**(2 * gam - 2) * mp.exp(-2 * Z * x),
                 [0, 0.05, 0.3, 2, mp.inf])
enhancement = float(mp.sqrt(1 - gam**2) * moment / norm / (Z**3 * alpha_fs))
assert abs(enhancement - float(1 / (gam * (2 * gam - 1)))) < 1e-5

# Outside spin as a point dipole on the symmetry axis at the bond length.
# Overlap with the central atom is left out; it can affect A_iso and b far more.
bond = 2.35                                   # angstrom, rough
b_outside = K * (1 - local) / (bond * 1e-10 / a0)**3

# ----------------------------------------------------------------- output
print(f"nuclear g factor of silicon-29 (input): {g_n:.2f}")
print(f"hyperfine constant K: {K:.5f} micro-eV bohr^3")
print(f"loop field integral / (mu0 m): {contact_factor:.6f}")
print(f"basis test, contact density / exact ion value: {ion_contact:.5f}")
print(f"basis test, <r^-3> / exact ion value: {ion_cube:.5f}")
print(f"virial test, -E/T of the atom: {virial:.7f}")
print(f"ground-term HF |psi_3s(0)|^2: {ref['density0']:.3f} bohr^-3")
print(f"ground-term HF <r^-3>_3p: {ref['cube']:.3f} bohr^-3")
print(f"reference A_s: {ref['A_s']:.3f} micro-eV")
print(f"reference B_p: {ref['B_p']:.4f} micro-eV")
print(f"hybrid test, s weight put in / recovered: {true_s:.4f} / {back_s:.4f}")
print(f"hybrid test, p weight put in / recovered: {true_p:.4f} / {back_p:.4f}")
print(f"given A_iso: {A_iso:.2f} micro-eV = {A_iso * to_mT:.2f} mT")
print(f"given b: {b:.2f} micro-eV = {b * to_mT:.2f} mT")
print(f"A_par: {A_par:.2f} micro-eV")
print(f"A_perp: {A_perp:.2f} micro-eV")
print(f"magnetic field of the splitting test: {field:.2f} T")
print(f"line splitting, field parallel: {split_par:.5f} micro-eV")
print(f"line splitting, field perpendicular: {split_perp:.5f} micro-eV")
print(f"s weight w_s: {w_s:.4f}")
print(f"p weight w_p: {w_p:.4f}")
print(f"localization eta^2: {local:.4f}")
print(f"spin outside the central 3s,3p orbitals: {1 - local:.4f}")
print(f"s fraction of the hybrid: {w_s / local:.4f}")
print(f"p-to-s ratio of the hybrid: {w_p / w_s:.2f}")
for name, other in (("s1p3 HF", ref_hf5), ("s1p3 LDA", ref_lda5)):
    o_s, o_p, o_local = weights(A_iso, b, other)
    print(f"{name} |psi_3s(0)|^2: {other['density0']:.3f} bohr^-3")
    print(f"{name} <r^-3>_3p: {other['cube']:.3f} bohr^-3")
    print(f"{name} A_s, B_p: {other['A_s']:.3f}, {other['B_p']:.4f} micro-eV")
    print(f"{name} w_s, w_p: {o_s:.4f}, {o_p:.4f}")
    print(f"{name} localization: {o_local:.4f}")
    print(f"{name} s fraction of the hybrid: {o_s / o_local:.4f}")
print(f"UHF nuclear spin density per 3p spin: {core_per_p:.4f} bohr^-3")
print(f"core-polarization part of A_iso (UHF estimate): {core_coupling:.4f} micro-eV")
print(f"UHF core part / given A_iso: {100 * core_coupling / A_iso:.1f} %")
print(f"w_s after removing the UHF core part: {w_s_core:.4f}")
print(f"relativistic contact enhancement (1s ion): {enhancement:.4f}")
print(f"neighbour distance (rough input): {bond:.2f} angstrom")
print(f"point-dipole axial coupling of outside spin, on axis: {b_outside:.5f} micro-eV")
print(f"point-dipole outside-spin coupling / given b: {100 * b_outside / b:.2f} %")
print("all tests passed")
```

Output:

```
nuclear g factor of silicon-29 (input): -1.11
hyperfine constant K: -0.43850 micro-eV bohr^3
loop field integral / (mu0 m): 0.666667
basis test, contact density / exact ion value: 0.99856
basis test, <r^-3> / exact ion value: 0.99994
virial test, -E/T of the atom: 1.0000004
ground-term HF |psi_3s(0)|^2: 3.810 bohr^-3
ground-term HF <r^-3>_3p: 2.042 bohr^-3
reference A_s: -13.995 micro-eV
reference B_p: -0.3582 micro-eV
hybrid test, s weight put in / recovered: 0.1700 / 0.1700
hybrid test, p weight put in / recovered: 0.4600 / 0.4600
given A_iso: -0.80 micro-eV = -6.90 mT
given b: -0.23 micro-eV = -1.98 mT
A_par: -1.26 micro-eV
A_perp: -0.57 micro-eV
magnetic field of the splitting test: 0.34 T
line splitting, field parallel: 1.26000 micro-eV
line splitting, field perpendicular: 0.57000 micro-eV
s weight w_s: 0.0572
p weight w_p: 0.6422
localization eta^2: 0.6993
spin outside the central 3s,3p orbitals: 0.3007
s fraction of the hybrid: 0.0817
p-to-s ratio of the hybrid: 11.23
s1p3 HF |psi_3s(0)|^2: 3.868 bohr^-3
s1p3 HF <r^-3>_3p: 2.246 bohr^-3
s1p3 HF A_s, B_p: -14.210, -0.3940 micro-eV
s1p3 HF w_s, w_p: 0.0563, 0.5838
s1p3 HF localization: 0.6401
s1p3 HF s fraction of the hybrid: 0.0880
s1p3 LDA |psi_3s(0)|^2: 4.820 bohr^-3
s1p3 LDA <r^-3>_3p: 2.684 bohr^-3
s1p3 LDA A_s, B_p: -17.705, -0.4708 micro-eV
s1p3 LDA w_s, w_p: 0.0452, 0.4885
s1p3 LDA localization: 0.5337
s1p3 LDA s fraction of the hybrid: 0.0847
UHF nuclear spin density per 3p spin: -0.0771 bohr^-3
core-polarization part of A_iso (UHF estimate): 0.1819 micro-eV
UHF core part / given A_iso: -22.7 %
w_s after removing the UHF core part: 0.0702
relativistic contact enhancement (1s ion): 1.0159
neighbour distance (rough input): 2.35 angstrom
point-dipole axial coupling of outside spin, on axis: -0.00151 micro-eV
point-dipole outside-spin coupling / given b: 0.65 %
all tests passed
```
